**Bohm speed of cold ions for Maxwellian and Druyvesteyn electrons**

The program tests the relation $Mu_B^2=W=2/\langle1/E\rangle$, where $M$ is the ion mass, $u_B$ the Bohm speed, $W$ the Bohm energy and $E$ the electron kinetic energy at the sheath edge. It asserts that $W$ agrees with the slope of an electron density built from flux conservation along the wall normal. It also asserts that, on a grid of potential drops, the space charge is positive at the marginal ion speed and becomes negative somewhere at 95 % of it. The speed ratio at equal edge mean energy is 1.17083, both from gamma functions and from the orbit-based densities. Further assertions cover the electron flux to a floating wall, the warm-ion condition and a Druyvesteyn distribution displaced by the presheath drop. In that last case, with equal mean energies in the plasma centre and ions that fall freely from rest there, the output shows a ratio of only 1.054. Ions born on the way to the sheath edge, which the program leaves out, would lower it further. The worked numbers are for C$_2$H$_2^+$ ions, a mean electron energy of 4.5 eV and an edge density of $10^{10}$ cm$^{-3}$.

## Numerical verification

```python
"""Bohm speed of cold ions for Maxwellian and Druyvesteyn electrons.

Result under test: M*u_B**2 = W = 2/<1/E>, and at equal mean energy at the
sheath edge u_D/u_M = 2*sqrt(3)*Gamma(3/4)/Gamma(1/4).
E: electron kinetic energy; M: ion mass; W: Bohm energy (eV).
g(E): distribution per velocity volume, so F(E) ~ sqrt(E)*g(E).
G(w): distribution of the normal velocity, with w its kinetic energy.
drop: electron potential energy (eV) above its value where g is given,
which is the sheath edge or, for the displaced shape, the centre.
"""
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, erfc

# Round, rough parameters of a low-pressure acetylene plasma
mean_energy = 4.5          # eV
edge_density = 1e16        # m^-3
pressure_mtorr = 10.0
gas_temperature = 300.0    # K
ion_temperature = 0.05     # eV, also used for negative ions
ion_cross_section = 1e-18  # m^2
slow_limit, fast_limit = 1.0, 12.0  # eV
ion_mass = (2*12.0 + 2*1.008)*sc.atomic_mass - sc.m_e

T = 2*mean_energy/3
b = mean_energy*gamma(0.75)/gamma(1.25)


def integral(function, low, high):
    return quad(function, low, high, epsabs=1e-12, epsrel=1e-11,
                limit=300)[0]


def g_maxwell(E):
    return np.exp(-E/T)


def g_druyvesteyn(E):
    return np.exp(-(E/b)**2)


def G_maxwell(w):
    return T*np.exp(-w/T)


def G_druyvesteyn(w):
    return b*np.sqrt(np.pi)/2*erfc(w/b)


def moment(g, power):
    """Average of E**power by quadrature, with E = s**2."""
    top = integral(lambda s: s**(2 + 2*power)*g(s*s), 0, 13)
    return top/integral(lambda s: s*s*g(s*s), 0, 13)


def fraction(g, low, high):
    part = integral(lambda s: s*s*g(s*s), np.sqrt(low), np.sqrt(high))
    return part/integral(lambda s: s*s*g(s*s), 0, 13)


def density(G, drop, wall=None):
    """Electron density from flux conservation along the normal.
    With wall given, returning electrons with w > wall are missing."""
    n = 2*integral(lambda s: G(drop + s*s), 0, 13)
    if wall is not None:
        n -= 0.5*integral(lambda w: G(w)/np.sqrt(w - drop),
                          wall, wall + 100)
    return n


def slope_energy(G, drop=0.0, wall=None, h=0.01):
    """-n/(dn/d drop) from a one-sided second-order difference."""
    n0, n1, n2 = [density(G, drop + k*h, wall) for k in range(3)]
    return -n0*2*h/(-3*n0 + 4*n1 - n2)


shapes = {"Maxwell": (g_maxwell, G_maxwell),
          "Druyvesteyn": (g_druyvesteyn, G_druyvesteyn)}
inverse, W, speed, floating, W_loss = {}, {}, {}, {}, {}
slow, fast, slow_share = {}, {}, {}

for name, (g, G) in shapes.items():
    assert abs(moment(g, 1)/mean_energy - 1) < 1e-8
    # normal-velocity distribution against its defining integral
    assert abs(integral(g, 2.0, 150)/G(2.0) - 1) < 1e-8
    inverse[name] = moment(g, -1)
    W[name] = 2/inverse[name]
    # inverse-energy result against the slope of the orbit-based density
    assert abs(slope_energy(G)/W[name] - 1) < 1e-4
    speed[name] = np.sqrt(W[name]*sc.e/ion_mass)

    # space charge at the marginal speed and at 95 percent of it
    drops = np.geomspace(0.01, 40, 50)
    n_e = np.array([density(G, d) for d in drops])/density(G, 0)
    n_i = (1 + 2*drops/W[name])**-0.5
    n_i_slow = (1 + 2*drops/(0.95**2*W[name]))**-0.5
    assert np.all(n_i - n_e > 0)
    assert np.min(n_i_slow - n_e) < 0

    # floating wall: electron flux equals ion flux
    n_full = density(G, 0)

    def electron_flux_speed(V):
        part = integral(G, V, V + 100)
        return part/(np.sqrt(2)*n_full)*np.sqrt(sc.e/sc.m_e)

    V = brentq(lambda x: electron_flux_speed(x) - speed[name], 1, 40)
    floating[name] = V
    # same flux from the average over all directions of motion
    norm = integral(lambda s: 2*s*s*g(s*s), 0, 13)
    flux_3d = np.sqrt(2)/4*integral(lambda E: (E - V)*g(E), V, V + 100)
    flux_3d *= np.sqrt(sc.e/sc.m_e)/norm
    assert abs(flux_3d/speed[name] - 1) < 1e-6
    W_loss[name] = slope_energy(G, wall=V)

    slow[name] = fraction(g, 0, slow_limit)
    fast[name] = fraction(g, fast_limit, 169)
    low_part = integral(lambda s: g(s*s), 0, np.sqrt(slow_limit))
    slow_share[name] = low_part/integral(lambda s: g(s*s), 0, 13)

m, d = "Maxwell", "Druyvesteyn"
assert abs(inverse[m]*T/2 - 1) < 1e-8
assert abs(inverse[d]*b*gamma(0.75)/gamma(0.25) - 1) < 1e-8
assert abs(floating[m]/(T*np.log(np.sqrt(
    ion_mass/(2*np.pi*sc.m_e)))) - 1) < 1e-6
assert slow[d] < slow[m] and fast[d] < fast[m]

ratio_formula = 2*np.sqrt(3)*gamma(0.75)/gamma(0.25)
ratio_orbits = np.sqrt(slope_energy(G_druyvesteyn)/slope_energy(G_maxwell))
assert abs(ratio_orbits/ratio_formula - 1) < 1e-4

# Druyvesteyn shape in the centre instead of at the sheath edge


def displaced(drop):
    return lambda E: np.exp(-((E + drop)/b)**2)


def displaced_W(drop):
    return 2/moment(displaced(drop), -1)


presheath_drop = brentq(lambda x: x - displaced_W(x)/2, 0.01, 5)
W_centre = displaced_W(presheath_drop)
edge_mean = moment(displaced(presheath_drop), 1)
assert abs(slope_energy(G_druyvesteyn, presheath_drop)/W_centre - 1) < 1e-4
drop_scan = [displaced_W(x) for x in np.linspace(0, 5, 21)]
assert np.all(np.diff(drop_scan) < 0)
ratio_centre = np.sqrt(W_centre/W[m])
ratio_edge_mean = np.sqrt(W_centre/(2*edge_mean/3))

# Warm ions: uniform band of velocities, units with M = 1 and energy in eV
half_width = np.sqrt(3*ion_temperature)
for name in shapes:
    u = np.sqrt(W[name] + 3*ion_temperature)

    def band_density(drop):
        upper = np.sqrt((u + half_width)**2 + 2*drop)
        lower = np.sqrt((u - half_width)**2 + 2*drop)
        return (upper - lower)/(2*half_width)

    h = 1e-4
    band_slope = (band_density(h) - band_density(-h))/(2*h)
    assert abs(-band_slope*W[name] - 1) < 1e-5
warm_shift = np.sqrt(1 + 3*ion_temperature/W[m]) - 1
ratio_warm = np.sqrt((W[d] + 3*ion_temperature)/(W[m] + 3*ion_temperature))

gas_density = pressure_mtorr*1e-3*sc.torr/(sc.k*gas_temperature)
ion_path = 1/(gas_density*ion_cross_section)
debye = {k: np.sqrt(sc.epsilon_0*W[k]/(sc.e*edge_density)) for k in W}
negative_factor = np.exp(-W[m]/(2*ion_temperature))

print(f"Mean electron energy: {mean_energy:.2f} eV")
print(f"Maxwellian temperature T: {T:.3f} eV")
print(f"Druyvesteyn energy scale b: {b:.3f} eV")
print(f"C2H2+ mass: {ion_mass/sc.atomic_mass:.3f} u")
print(f"Edge density: {edge_density*1e-6:.1e} cm^-3")
print(f"Pressure: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Ion temperature: {ion_temperature:.3f} eV")
print(f"Ion cross section: {ion_cross_section*1e4:.1e} cm^2")
for k in shapes:
    current = sc.e*edge_density*speed[k]*0.1
    print(f"{k}: <1/E> = {inverse[k]:.5f} 1/eV")
    print(f"{k}: <E><1/E> = {mean_energy*inverse[k]:.5f}")
    print(f"{k}: Bohm energy W = {W[k]:.4f} eV")
    print(f"{k}: ion entry energy W/2 = {W[k]/2:.4f} eV")
    print(f"{k}: Bohm speed = {speed[k]/1e3:.4f} km/s")
    print(f"{k}: ion flux = {edge_density*speed[k]*1e-4:.4e} cm^-2 s^-1")
    print(f"{k}: ion current density = {current:.4f} mA/cm^2")
    print(f"{k}: floating sheath drop = {floating[k]:.3f} V")
    print(f"{k}: ion energy at wall = {W[k]/2 + floating[k]:.3f} eV")
    print(f"{k}: fraction below {slow_limit:.0f} eV = {slow[k]:.4f}")
    print(f"{k}: share of <1/E> from below {slow_limit:.0f} eV"
          f" = {slow_share[k]:.4f}")
    print(f"{k}: fraction above {fast_limit:.0f} eV = {fast[k]:.5f}")
    print(f"{k}: speed change by wall loss of electrons = "
          f"{100*(np.sqrt(W_loss[k]/W[k]) - 1):.3f} %")
    print(f"{k}: edge Debye length = {debye[k]*1e3:.4f} mm")
print(f"Speed ratio, gamma functions: {ratio_formula:.5f}")
print(f"Speed ratio, orbit-based densities: {ratio_orbits:.5f}")
print(f"Ratio of ion entry energies: {W[d]/W[m]:.5f}")
print(f"Central Druyvesteyn: presheath drop = {presheath_drop:.4f} eV")
print(f"Central Druyvesteyn: Bohm energy = {W_centre:.4f} eV")
print(f"Central Druyvesteyn: edge mean energy = {edge_mean:.4f} eV")
print(f"Speed ratio at equal central mean energy: {ratio_centre:.4f}")
print(f"Same displaced shape, equal edge mean: {ratio_edge_mean:.4f}")
print(f"Warm-ion speed change, Maxwell: {100*warm_shift:.2f} %")
print(f"Speed ratio with warm ions: {ratio_warm:.4f}")
print(f"Ion mean free path: {ion_path*1e3:.3f} mm")
print(f"Debye length / ion path, Maxwell: {debye[m]/ion_path:.4f}")
print(f"Negative-ion Boltzmann factor: {negative_factor:.2e}")
print("all tests passed")
```

Running it gives:

```
Mean electron energy: 4.50 eV
Maxwellian temperature T: 3.000 eV
Druyvesteyn energy scale b: 6.084 eV
C2H2+ mass: 26.015 u
Edge density: 1.0e+10 cm^-3
Pressure: 10.0 mTorr
Gas temperature: 300 K
Ion temperature: 0.050 eV
Ion cross section: 1.0e-14 cm^2
Maxwell: <1/E> = 0.66667 1/eV
Maxwell: <E><1/E> = 3.00000
Maxwell: Bohm energy W = 3.0000 eV
Maxwell: ion entry energy W/2 = 1.5000 eV
Maxwell: Bohm speed = 3.3356 km/s
Maxwell: ion flux = 3.3356e+15 cm^-2 s^-1
Maxwell: ion current density = 0.5344 mA/cm^2
Maxwell: floating sheath drop = 13.393 V
Maxwell: ion energy at wall = 14.893 eV
Maxwell: fraction below 1 eV = 0.1190
Maxwell: share of <1/E> from below 1 eV = 0.5858
Maxwell: fraction above 12 eV = 0.04601
Maxwell: speed change by wall loss of electrons = -0.077 %
Maxwell: edge Debye length = 0.1288 mm
Druyvesteyn: <1/E> = 0.48632 1/eV
Druyvesteyn: <E><1/E> = 2.18844
Druyvesteyn: Bohm energy W = 4.1125 eV
Druyvesteyn: ion entry energy W/2 = 2.0563 eV
Druyvesteyn: Bohm speed = 3.9054 km/s
Druyvesteyn: ion flux = 3.9054e+15 cm^-2 s^-1
Druyvesteyn: ion current density = 0.6257 mA/cm^2
Druyvesteyn: floating sheath drop = 9.364 V
Druyvesteyn: ion energy at wall = 11.420 eV
Druyvesteyn: fraction below 1 eV = 0.0717
Druyvesteyn: share of <1/E> from below 1 eV = 0.4449
Druyvesteyn: fraction above 12 eV = 0.01127
Druyvesteyn: speed change by wall loss of electrons = -0.121 %
Druyvesteyn: edge Debye length = 0.1508 mm
Speed ratio, gamma functions: 1.17083
Speed ratio, orbit-based densities: 1.17083
Ratio of ion entry energies: 1.37084
Central Druyvesteyn: presheath drop = 1.6669 eV
Central Druyvesteyn: Bohm energy = 3.3338 eV
Central Druyvesteyn: edge mean energy = 3.8842 eV
Speed ratio at equal central mean energy: 1.0542
Same displaced shape, equal edge mean: 1.1346
Warm-ion speed change, Maxwell: 2.47 %
Speed ratio with warm ions: 1.1633
Ion mean free path: 3.107 mm
Debye length / ion path, Maxwell: 0.0414
Negative-ion Boltzmann factor: 9.36e-14
all tests passed
```
